**Strain compatibility and the 180° ferroelectric wall**

For a wall with energy density (g/2)P′² + (b/4)(P² − P0²)², where b is the stress-free coefficient, strain compatibility adds K(P² − P0²)². The half-width w is then divided by r = √(1 + 4K/b) and the wall energy is multiplied by r, at fixed gradient coefficient g and domain polarization P0. The program obtains K by minimizing the elastic energy over displacement gradients and asserts that it agrees with the compliance formula. It solves the wall as a boundary-value problem and asserts the tanh profile, the width, the energy and both ratios. It also solves periodic walls whose in-plane strain is free to adjust, and asserts the reduced energy formula at spacings of 10 and 40 nm and the leading 1/L correction at 40 nm. For rough parameters in the regime of lead titanate, r = 1.52, the half-width falls from 0.49 to 0.32 nm, and the energy rises from 154 to 235 mJ/m². The output also shows the limits of the model: the energy ratio becomes 1.39 on a discrete lattice with the wall between cells, and 1.71 with a sixth-order well.

## Program and output

```python
"""
Result under test: for a planar 180-degree ferroelectric wall with energy density
    (g/2) P'^2 + (b/4)(P^2-P0^2)^2     (b = stress-free coefficient),
strain compatibility adds K (P^2-P0^2)^2. With r = sqrt(1+4K/b) the wall width
is divided by r and the wall energy is multiplied by r.
Symbols: P polarization along z, x wall normal, P0 domain polarization,
g gradient coefficient, Q electrostriction, s compliance, C stiffness,
w half-width in P = P0 tanh(x/w), sigma wall energy per area, L wall spacing.
SI units inside; material numbers are rough values in the regime of PbTiO3.
"""
import numpy as np
from scipy.constants import epsilon_0
from scipy.integrate import quad, simpson, solve_bvp
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import minimize_scalar

nm = 1e-9
P0, b, g = 0.75, 1.5e9, 1.0e-10
Q11, Q12, Q44 = 0.089, -0.026, 0.0675
s11, s12, s44 = 8.0e-12, -2.5e-12, 9.0e-12
cell = 0.39 * nm
sixth = 2.6e8            # coefficient of P^6
cross = 7.5e8            # coefficient of Py^2 Pz^2, stress-free
curie_slope = 3.8e5      # change of the P^2 coefficient per kelvin

# ---------- elastic cost from displacement gradients ----------
S = np.zeros((6, 6))
S[:3, :3] = s12
S[range(3), range(3)] = s11
S[range(3, 6), range(3, 6)] = s44
C = np.linalg.inv(S)
q_spont = np.array([Q12, Q12, Q11, 0, 0, 0])


def elastic_cost(n):
    """Minimize elastic energy over strains sym(n a), for unit change of P^2."""
    A = np.array([[n[0], 0, 0], [0, n[1], 0], [0, 0, n[2]],
                  [0, n[2], n[1]], [n[2], 0, n[0]], [n[1], n[0], 0]])
    a = np.linalg.solve(A.T @ C @ A, A.T @ C @ q_spont)
    total = A @ a
    misfit = total - q_spont
    return 0.5 * misfit @ C @ misfit, total, C @ misfit


K, strain_unit, stress_unit = elastic_cost(np.array([1.0, 0, 0]))
K110 = elastic_cost(np.array([1.0, 1.0, 0]) / np.sqrt(2))[0]
K_formula = (s11*(Q11**2 + Q12**2) - 2*s12*Q11*Q12) / (2*(s11**2 - s12**2))
K_full = 0.5 * q_spont @ C @ q_spont
assert abs(K / K_formula - 1) < 1e-10
assert abs(stress_unit[0]) < 1e-9 * abs(stress_unit[2])
assert 0 < K < K_full
centre_strain = -P0**2 * strain_unit
centre_stress = -P0**2 * stress_unit

# ---------- derived formulas ----------
B = b + 4*K
r = np.sqrt(1 + 4*K/b)


def width_formula(coef):
    return np.sqrt(2*g/coef) / P0


def energy_formula(coef, pol=P0):
    return 2*np.sqrt(2)/3 * np.sqrt(g*coef) * pol**3


# ---------- isolated wall as a boundary-value problem ----------
def isolated_wall(k_el, tol=1e-8):
    scale = P0**2 * nm**2 / g

    def rhs(x, y):
        return np.array([y[1], scale*(b + 4*k_el)*y[0]*(y[0]**2 - 1)])

    def ends(ya, yb):
        return np.array([ya[0], yb[0] - 1])

    x = np.linspace(0, 6, 301)
    guess = np.array([1 - np.exp(-x/0.5), np.exp(-x/0.5)/0.5])
    sol = solve_bvp(rhs, ends, x, guess, tol=tol, max_nodes=50000)
    assert sol.success
    xf = np.linspace(0, 6, 12001)
    p, dp = sol.sol(xf)
    dens = 0.5*g*(P0*dp/nm)**2 + (b/4 + k_el)*P0**4*(p**2 - 1)**2
    return nm/dp[0], 2*nm*simpson(dens, x=xf), xf*nm, p


w_free, sig_free, x_free, p_free = isolated_wall(0.0)
w_lock, sig_lock, x_lock, p_lock = isolated_wall(K)
sig_coarse = isolated_wall(K, tol=1e-4)[1]
bvp_shift = abs(sig_coarse/sig_lock - 1)
assert bvp_shift < 1e-3
assert abs(w_free/width_formula(b) - 1) < 1e-5
assert abs(w_lock/width_formula(B) - 1) < 1e-5
assert abs(sig_free/energy_formula(b) - 1) < 1e-5
assert abs(sig_lock/energy_formula(B) - 1) < 1e-5
assert np.max(abs(p_lock - np.tanh(x_lock/width_formula(B)))) < 1e-5
assert abs(w_free/w_lock - r) < 1e-4
assert abs(sig_lock/sig_free - r) < 1e-4
assert abs(sig_lock*w_lock/(4*g*P0**2/3) - 1) < 1e-5


# ---------- periodic walls, in-plane strain free to adjust ----------
def array_wall(spacing_nm):
    half = spacing_nm / 2
    scale = P0**2 * nm**2 / g

    def rhs(x, y, par):
        force = b*y[0]*(y[0]**2 - 1) + 4*K*y[0]*(y[0]**2 - par[0])
        return np.array([y[1], scale*force, y[0]**2])

    def ends(ya, yb, par):
        return np.array([ya[0], yb[1], ya[2], yb[2] - half*par[0]])

    x = np.linspace(0, half, 601)
    guess = np.array([1 - np.exp(-x/0.4), np.exp(-x/0.4)/0.4, 0.95*x])
    sol = solve_bvp(rhs, ends, x, guess, p=[0.95], tol=1e-7, max_nodes=50000)
    assert sol.success
    xf = np.linspace(0, half, 20001)
    p, dp, _ = sol.sol(xf)
    assert p[-1] > 0.8
    mean_sq = sol.p[0]
    dens = (0.5*g*(P0*dp/nm)**2 + b/4*P0**4*(p**2 - 1)**2
            + K*P0**4*(p**2 - mean_sq)**2)
    return 2*nm*simpson(dens, x=xf), mean_sq


def array_reduced(spacing):
    def total(v):
        pol = P0*np.sqrt(1 - 4*K*v/B)
        return energy_formula(B, pol) + K*b/B*(v*P0**2)**2*spacing
    return minimize_scalar(total, bounds=(0, 0.6), method="bounded",
                           options={"xatol": 1e-9}).fun


sig_10, mean_10 = array_wall(10.0)
sig_40, mean_40 = array_wall(40.0)
lead_10 = 4*K*B/b*P0**4*width_formula(B)**2/(10*nm)
lead_40 = lead_10/4
assert abs(sig_10/array_reduced(10*nm) - 1) < 1e-4
assert abs(sig_40/array_reduced(40*nm) - 1) < 1e-4
assert abs((sig_lock - sig_40)/lead_40 - 1) < 0.03  # next order in w/L


# ---------- discrete lattice of unit cells ----------
def chain_energy(coef, offset):
    x = (np.arange(-30, 31) if offset == 0 else np.arange(-30, 30) + 0.5)*cell
    p = np.tanh(x/width_formula(coef))
    stiff = g/(cell**2*coef*P0**2)
    m = len(p)
    lap = -2*np.eye(m) + np.eye(m, k=1) + np.eye(m, k=-1)
    edge = np.zeros(m)
    edge[0], edge[-1] = -1, 1
    for _ in range(60):
        res = p*(p**2 - 1) - stiff*(lap @ p + edge)
        if np.max(abs(res)) < 1e-12:
            break
        p = p - np.linalg.solve(np.diag(3*p**2 - 1) - stiff*lap, res)
    assert np.max(abs(res)) < 1e-11
    full = np.concatenate(([-1.0], p, [1.0]))
    assert np.all(np.diff(full) > -1e-9)
    return (cell*coef/4*P0**4*np.sum((p**2 - 1)**2)
            + g*P0**2/(2*cell)*np.sum(np.diff(full)**2))


bond_free, bond_lock = chain_energy(b, 0.5), chain_energy(B, 0.5)
site_free, site_lock = chain_energy(b, 0), chain_energy(B, 0)
assert site_lock > bond_lock and site_free > bond_free

# ---------- sixth-order well with the same P0 and curvature ----------
quart6 = b/4 - 3*sixth*P0**2
quad6 = 3*sixth*P0**4 - b*P0**2/2


def sextic_energy(quad_coef, k_el):
    ps2 = (-quart6 + np.sqrt(quart6**2 - 3*quad_coef*sixth))/(3*sixth)

    def root_density(p):
        return (ps2 - p*p)*np.sqrt(2*g*(quart6 + 2*sixth*ps2
                                        + sixth*p*p + k_el))
    return 2*quad(root_density, 0, np.sqrt(ps2))[0], np.sqrt(ps2)


quartic_quad = 2*quad(lambda p: np.sqrt(2*g*B/4)*(P0**2 - p*p), 0, P0)[0]
assert abs(quartic_quad/sig_lock - 1) < 1e-5
six_free, p_check = sextic_energy(quad6, 0)
six_lock = sextic_energy(quad6, K)[0]
assert abs(p_check/P0 - 1) < 1e-10
hot_quad = quad6 + 100*curie_slope
hot_free, p_hot = sextic_energy(hot_quad, 0)
hot_lock = sextic_energy(hot_quad, K)[0]

# ---------- stability against a component Py parallel to the wall ----------
# quadratic coefficient of the sixth-order well, wall profile of the quartic well
Cplane = np.linalg.inv(np.array([[s11, s12], [s12, s11]]))
mix = np.array([Q11, Q12]) @ Cplane @ np.array([Q12, Q11])


def lowest_side_mode(points):
    x = np.linspace(-5*nm, 5*nm, points)
    h = x[1] - x[0]
    pz2 = (P0*np.tanh(x/width_formula(B)))**2
    v = 2*(quad6 + (cross + Q44**2/(2*s44))*pz2 + mix*(pz2 - P0**2))
    return eigh_tridiagonal((v + 2*g/h**2)/1e8, np.full(points-1, -g/h**2)/1e8,
                            select="i", select_range=(0, 0))[0][0]


side_mode = lowest_side_mode(1601)
side_shift = abs(side_mode - lowest_side_mode(801))
assert side_mode > 0 and side_shift < 0.01*side_mode

# ---------- printed numbers ----------
print(f"P0 = {P0*100:.1f} uC/cm2")
print(f"b stress-free = {b:.3e} J m^5/C^4")
print(f"g = {g:.2e} J m^3/C^2")
print(f"Q11, Q12, Q44 = {Q11}, {Q12}, {Q44} m^4/C^2")
print(f"s11, s12, s44 = {s11*1e12:.1f}, {s12*1e12:.1f}, {s44*1e12:.1f} 1/TPa")
print(f"stress-free dielectric constant = {1/(epsilon_0*2*b*P0**2):.1f}")
print(f"K for (100) wall = {K:.4e} J m^5/C^4")
print(f"4K/b = {4*K/b:.4f}")
print(f"B = b+4K = {B:.4e} J m^5/C^4")
print(f"fully clamped coefficient = {b+4*K_full:.4e} J m^5/C^4")
print(f"factor r = {r:.4f}, 1/r = {1/r:.4f}")
print(f"barrier without K = {b*P0**4/4/1e6:.1f} MJ/m3")
print(f"barrier with K = {B*P0**4/4/1e6:.1f} MJ/m3")
print(f"half-width w without K = {w_free/nm:.4f} nm")
print(f"half-width w with K = {w_lock/nm:.4f} nm")
print(f"wall energy without K = {sig_free*1e3:.2f} mJ/m2")
print(f"wall energy with K = {sig_lock*1e3:.2f} mJ/m2")
print(f"numerical width ratio free/locked = {w_free/w_lock:.5f}")
print(f"numerical energy ratio locked/free = {sig_lock/sig_free:.5f}")
print(f"energy shift, solver tol 1e-4 to 1e-8 = {bvp_shift:.1e} (relative)")
print(f"K for (110) wall = {K110:.4e} J m^5/C^4")
print(f"factor r for (110) wall = {np.sqrt(1+4*K110/b):.4f}")
print(f"extra strain e_xx at wall centre = {centre_strain[0]*100:.2f} %")
print(f"spontaneous strain e_zz = {Q11*P0**2*100:.2f} %")
print(f"spontaneous strain e_yy = {Q12*P0**2*100:.2f} %")
print(f"stress yy at wall centre = {centre_stress[1]/1e9:.2f} GPa")
print(f"stress zz at wall centre = {centre_stress[2]/1e9:.2f} GPa")
print(f"wall energy, spacing 10 nm = {sig_10*1e3:.2f} mJ/m2")
print(f"wall energy, spacing 40 nm = {sig_40*1e3:.2f} mJ/m2")
print(f"leading reduction at 10 nm = {lead_10*1e3:.2f} mJ/m2")
print(f"leading reduction at 40 nm = {lead_40*1e3:.2f} mJ/m2")
print(f"mean P^2/P0^2 at 10, 40 nm = {mean_10:.4f}, {mean_40:.4f}")
print(f"cell length = {cell/nm:.2f} nm")
print(f"chain, wall between cells, no K = {bond_free*1e3:.2f} mJ/m2")
print(f"chain, wall between cells, with K = {bond_lock*1e3:.2f} mJ/m2")
print(f"chain energy ratio between cells = {bond_lock/bond_free:.4f}")
print(f"chain, wall on a cell, no K = {site_free*1e3:.2f} mJ/m2")
print(f"chain, wall on a cell, with K = {site_lock*1e3:.2f} mJ/m2")
print(f"lattice barrier without K = {(site_free-bond_free)*1e3:.2f} mJ/m2")
print(f"lattice barrier with K = {(site_lock-bond_lock)*1e3:.2f} mJ/m2")
print(f"P^6 coefficient = {sixth:.2e} J m^9/C^6")
print(f"P^4 coefficient, sixth-order well = {quart6:.3e} J m^5/C^4")
print(f"P^2 coefficient, sixth-order well = {quad6:.3e} J m/C^2")
print(f"sixth-order wall energy without K = {six_free*1e3:.2f} mJ/m2")
print(f"sixth-order wall energy with K = {six_lock*1e3:.2f} mJ/m2")
print(f"sixth-order energy ratio = {six_lock/six_free:.4f}")
print(f"P^2 coefficient slope = {curie_slope:.1e} J m/(C^2 K)")
print(f"100 K hotter: P0 = {p_hot*100:.1f} uC/cm2")
print(f"100 K hotter: wall energy with K = {hot_lock*1e3:.2f} mJ/m2")
print(f"100 K hotter: energy ratio = {hot_lock/hot_free:.4f}")
print(f"Py^2 Pz^2 coefficient = {cross:.2e} J m^5/C^4")
print(f"lowest Py stiffness at wall, quadratic term of sixth-order well = {side_mode:.3f} x 1e8 J m/C^2")
print(f"its shift on halving the mesh = {side_shift:.1e} x 1e8 J m/C^2")
print("verified")
```

It prints:

```
P0 = 75.0 uC/cm2
b stress-free = 1.500e+09 J m^5/C^4
g = 1.00e-10 J m^3/C^2
Q11, Q12, Q44 = 0.089, -0.026, 0.0675 m^4/C^2
s11, s12, s44 = 8.0, -2.5, 9.0 1/TPa
stress-free dielectric constant = 66.9
K for (100) wall = 4.9529e+08 J m^5/C^4
4K/b = 1.3208
B = b+4K = 3.4812e+09 J m^5/C^4
fully clamped coefficient = 3.4836e+09 J m^5/C^4
factor r = 1.5234, 1/r = 0.6564
barrier without K = 118.7 MJ/m3
barrier with K = 275.4 MJ/m3
half-width w without K = 0.4869 nm
half-width w with K = 0.3196 nm
wall energy without K = 154.05 mJ/m2
wall energy with K = 234.68 mJ/m2
numerical width ratio free/locked = 1.52341
numerical energy ratio locked/free = 1.52341
energy shift, solver tol 1e-4 to 1e-8 = 4.9e-08 (relative)
K for (110) wall = 4.9545e+08 J m^5/C^4
factor r for (110) wall = 1.5236
extra strain e_xx at wall centre = -0.15 %
spontaneous strain e_zz = 5.01 %
spontaneous strain e_yy = -1.46 %
stress yy at wall centre = 0.14 GPa
stress zz at wall centre = 6.30 GPa
wall energy, spacing 10 nm = 220.43 mJ/m2
wall energy, spacing 40 nm = 231.00 mJ/m2
leading reduction at 10 nm = 14.86 mJ/m2
leading reduction at 40 nm = 3.71 mJ/m2
mean P^2/P0^2 at 10, 40 nm = 0.8578, 0.9633
cell length = 0.39 nm
chain, wall between cells, no K = 149.87 mJ/m2
chain, wall between cells, with K = 208.28 mJ/m2
chain energy ratio between cells = 1.3897
chain, wall on a cell, no K = 150.86 mJ/m2
chain, wall on a cell, with K = 230.96 mJ/m2
lattice barrier without K = 0.99 mJ/m2
lattice barrier with K = 22.68 mJ/m2
P^6 coefficient = 2.60e+08 J m^9/C^6
P^4 coefficient, sixth-order well = -6.375e+07 J m^5/C^4
P^2 coefficient, sixth-order well = -1.751e+08 J m/C^2
sixth-order wall energy without K = 127.56 mJ/m2
sixth-order wall energy with K = 218.29 mJ/m2
sixth-order energy ratio = 1.7113
P^2 coefficient slope = 3.8e+05 J m/(C^2 K)
100 K hotter: P0 = 71.3 uC/cm2
100 K hotter: wall energy with K = 183.95 mJ/m2
100 K hotter: energy ratio = 1.7859
Py^2 Pz^2 coefficient = 7.50e+08 J m^5/C^4
lowest Py stiffness at wall, quadratic term of sixth-order well = 4.867 x 1e8 J m/C^2
its shift on halving the mesh = 1.0e-04 x 1e8 J m/C^2
verified
```
